# Does a decaying field below the plasma frequency mean absorption?: test program

```python
"""
Result under test: a half-space with real negative permittivity eps = -kappa^2
has a decaying field, zero time-averaged energy flux and reflectivity 1 at
normal incidence. In the Drude model, absorption appears only with
carrier collisions.

Symbols: eps_inf background permittivity, wp2 = (plasma freq / light freq)^2,
gamma = collision rate / light frequency, kappa = decay constant / k0,
k0 = vacuum wavenumber. Scaled units: light frequency = c = k0 = 1, and
flux is divided by the incident mean flux. Time factor exp(-i t).
The example uses rough parameters typical of heavily doped n-type silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq

# ---------------- input parameters (round, rough typical values) -------------
density = 1e26             # m^-3
mass_ratio = 0.26          # optical mass / electron mass
eps_inf = 11.7
wavelength = 10e-6         # m
mobility = 80e-4           # m^2/(V s)
temperature = 300.0        # K
mass_long, mass_trans = 0.92, 0.19   # valley masses / electron mass
nonparabolicity = 0.5      # 1/eV
lattice_alpha = 100.0      # 1/m, lattice absorption coefficient
intensity = 1e7            # W/m^2

mass = mass_ratio * sc.m_e
omega = 2 * np.pi * sc.c / wavelength
k0 = omega / sc.c
plasma = np.sqrt(density * sc.e**2 / (sc.epsilon_0 * mass))
to_ev = sc.hbar / sc.e
wp2 = (plasma / omega)**2
gamma_rate = sc.e / (mass * mobility)
gamma = gamma_rate / omega


def drude(freq, loss):
    """Permittivity at scaled frequency freq and scaled collision rate loss."""
    return eps_inf - wp2 / (freq * (freq + 1j * loss))


def index(eps):
    """Complex index; the root that decays into a passive medium."""
    root = np.sqrt(complex(eps))
    return root if root.imag >= 0 else -root


def reflect(eps):
    n = index(eps)
    return (1 - n) / (1 + n)


eps = drude(1.0, 0.0).real
assert eps < 0
kappa = np.sqrt(-eps)
decay = 1 / (kappa * k0)
r = reflect(eps)
field_ratio2 = 4 / (1 + kappa**2)
peak_flux = 4 * kappa / (1 + kappa**2)

# ------- local laws and energy balance, by symbolic differentiation ----------
z, t = sp.symbols('z t', real=True)
K, B = sp.symbols('K B', positive=True)     # kappa and background permittivity
P = B + K**2                                # wp2 expressed through them
Es = sp.exp(-K * z) * sp.cos(t)
Hs = K * sp.exp(-K * z) * sp.sin(t)
Js = P * sp.exp(-K * z) * sp.sin(t)         # carrier current
us = (B * Es**2 + Hs**2 + Js**2 / P) / 2    # field plus kinetic energy
for residual in (sp.diff(Hs, t) + sp.diff(Es, z),
                 B * sp.diff(Es, t) + sp.diff(Hs, z) + Js,
                 sp.diff(Js, t) - P * Es,
                 sp.diff(us, t) + sp.diff(Es * Hs, z)):
    assert sp.simplify(residual) == 0
mean_u = sp.integrate(sp.expand(us), (t, 0, 2 * sp.pi)) / (2 * sp.pi)
assert sp.simplify(mean_u - P * sp.exp(-2 * K * z) / 2) == 0
mean_s = sp.integrate(Es * Hs, (t, 0, 2 * sp.pi))
assert sp.simplify(mean_s) == 0


# ------- time-domain Maxwell equations with moving carriers ------------------
def simulate(loss, cells, probe, per_cycle=600, ramp=20, cycles=34, keep=4):
    """Film with vacuum on both sides and open ends; power is free to leave.
    Returns R, T, mean flux and peak flux at 'probe' cells below the surface."""
    dt = 2 * np.pi / per_cycle              # equal to the cell size
    front = per_cycle // 2
    back = front + cells
    size = back + 21
    medium = np.zeros(size)
    medium[front:back + 1] = 1.0
    medium[[front, back]] = 0.5             # surface nodes are half filled
    permittivity = 1 + (eps_inf - 1) * medium
    drive = wp2 * medium * dt
    steps = cycles * per_cycle
    times = dt * np.arange(steps + 1)
    rise = np.minimum(times / (2 * np.pi * ramp), 1.0)
    source = np.sin(np.pi * rise / 2)**2 * np.sin(times)
    E, H, J = np.zeros(size), np.zeros(size - 1), np.zeros(size)
    lo, hi = 1 - loss * dt / 2, 1 + loss * dt / 2
    p = front + probe
    start = steps - keep * per_cycle
    reflected, transmitted, flux = [], [], []
    for n in range(steps):
        H -= E[1:] - E[:-1]
        J = (lo * J + drive * E) / hi
        left, right, before = E[1], E[-2], E[p]
        E[1:-1] -= (H[1:] - H[:-1] + dt * J[1:-1]) / permittivity[1:-1]
        # a vacuum wave moves exactly one cell per step
        E[0] = source[n + 1] + left - source[max(n - 1, 0)]
        E[-1] = right
        if n >= start:
            reflected.append(E[0] - source[n + 1])
            transmitted.append(E[-1])
            flux.append((before + E[p]) * (H[p - 1] + H[p]) / 4)
    flux = np.array(flux) / 0.5
    return (2 * np.mean(np.square(reflected)),
            2 * np.mean(np.square(transmitted)), flux.mean(), flux.max())


def film_formula(thickness, n_sub):
    """Transmittance of a lossless film; thickness in units of 1/k0."""
    x = kappa * thickness
    return 4 * n_sub / ((1 + n_sub)**2 * np.cosh(x)**2
                        + (kappa - n_sub / kappa)**2 * np.sinh(x)**2)


cell = 2 * np.pi / 600
thick = int(round(6 / kappa / cell))
thin = int(round(1.5 / kappa / cell))
probe = int(round(0.5 / kappa / cell))
depth = probe * cell

# tolerances: second-order grid error and small remains of the switch-on
R_sim, T_sim, mean_sim, peak_sim = simulate(0.0, thick, probe)
assert abs(R_sim - 1) < 4e-3
assert abs(mean_sim) < 4e-3
peak_expected = peak_flux * np.exp(-2 * kappa * depth)
assert abs(peak_sim / peak_expected - 1) < 0.015

eps_loss = drude(1.0, gamma)
n_loss = index(eps_loss)
absorbed = 1 - abs(reflect(eps_loss))**2
R_lossy, T_lossy, mean_lossy, _ = simulate(gamma, thick, probe)
assert abs(1 - R_lossy - T_lossy - absorbed) < 4e-3
assert abs(mean_lossy - absorbed * np.exp(-2 * n_loss.imag * depth)) < 4e-3

R_thin, T_thin, mean_thin, _ = simulate(0.0, thin, probe)
assert abs(T_thin / film_formula(thin * cell, 1.0) - 1) < 0.03
assert abs(R_thin + T_thin - 1) < 4e-3
assert abs(mean_thin - T_thin) < 4e-3

# ------- absorbed power equals the integrated heating ------------------------
t2_loss = abs(2 / (1 + n_loss))**2
heating = quad(lambda s: eps_loss.imag * t2_loss
               * np.exp(-2 * n_loss.imag * s), 0, 12 / n_loss.imag)[0]
assert abs(heating - absorbed) < 1e-7

# ------- reflection delay, stored energy and weak absorption -----------------
delay = 2 * wp2 / (kappa * (1 + kappa**2))
h = 1e-5
delay_phase = np.angle(reflect(drude(1 + h, 0))
                       / reflect(drude(1 - h, 0))) / (2 * h)
stored = quad(lambda s: (eps_inf + wp2 + kappa**2) / 4 * field_ratio2
              * np.exp(-2 * kappa * s), 0, 12 / kappa)[0] / 0.5
assert abs(delay_phase / delay - 1) < 1e-6
assert abs(stored / delay - 1) < 1e-6
weak = 1e-5
weak_absorbed = 1 - abs(reflect(drude(1.0, weak)))**2
assert abs(weak_absorbed / (weak * delay) - 1) < 1e-3
assert abs(np.angle(r) + 2 * np.arctan(kappa)) < 1e-12


# ------- oblique incidence from vector field matching ------------------------
def oblique(angle, polarization):
    """Reflectivity and mean flux vector just inside the lossless medium."""
    kx, kz = np.sin(angle), np.cos(angle)
    q = np.sqrt(kx**2 - eps)

    def fields(k, permittivity):
        k = np.array(k, dtype=complex)
        unit = np.array([0, 1, 0], dtype=complex)
        if polarization == 's':
            return unit, np.cross(k, unit)
        return -np.cross(k, unit) / permittivity, unit

    def tangential(pair):
        e, m = pair
        return np.array([e[1], m[0]] if polarization == 's' else [m[1], e[0]])

    inside = fields([kx, 0, 1j * q], eps)
    a = tangential(fields([kx, 0, kz], 1.0))
    b = tangential(fields([kx, 0, -kz], 1.0))
    amp_r, amp_t = np.linalg.solve(
        np.column_stack([b, -tangential(inside)]), -a)
    flux = np.real(np.cross(amp_t * inside[0], np.conj(amp_t * inside[1])))
    return abs(amp_r)**2, flux


angle = np.pi / 4
q2 = np.sin(angle)**2 - eps
R_s, flux_s = oblique(angle, 's')
R_p, flux_p = oblique(angle, 'p')
c2 = np.cos(angle)**2
side_s = np.sin(angle) * 4 * c2 / (c2 + q2)
side_p = np.sin(angle) / eps * 4 * c2 / (c2 + q2 / eps**2)
for value, expected in ((R_s, 1), (R_p, 1), (flux_s[2], 0), (flux_p[2], 0),
                        (flux_s[0], side_s), (flux_p[0], side_p)):
    assert abs(value - expected) < 1e-10
assert side_s > 0 > side_p


# ------- films on undoped substrate, by integrating the field equations ------
def film_numeric(thickness, n_sub, permittivity):
    sol = solve_ivp(lambda s, y: [1j * y[1], 1j * permittivity * y[0]],
                    (thickness, 0), np.array([1, n_sub], dtype=complex),
                    method='DOP853', rtol=1e-10, atol=1e-12)
    e, m = sol.y[:, -1]
    return abs((e - m) / (e + m))**2, n_sub / abs((e + m) / 2)**2


n_sub = np.sqrt(eps_inf)
film_T = {}
for nm in (500, 1000):
    scaled = nm * 1e-9 * k0
    R_f, T_f = film_numeric(scaled, n_sub, eps)
    film_T[nm] = film_formula(scaled, n_sub)
    assert abs(T_f / film_T[nm] - 1) < 1e-6
    assert abs(R_f + T_f - 1) < 1e-7
R_film, T_film = film_numeric(500e-9 * k0, n_sub, eps_loss)

# ------- background shifts the edge: a wave between the two frequencies ------
short = 3e-6
eps_short = drude(wavelength / short, 0.0).real
screened = plasma / np.sqrt(eps_inf)
assert screened < 2 * np.pi * sc.c / short < plasma and eps_short > 0
R_short = abs(reflect(eps_short))**2
assert R_short < 1
density_1550 = density * eps_inf / wp2 * (wavelength / 1550e-9)**2

# ------- sizes of neglected material effects ---------------------------------
inverse_mass = sum(np.diag(np.roll([1 / mass_long, 1 / mass_trans,
                                    1 / mass_trans], s)) for s in range(3)) / 3
assert np.allclose(inverse_mass, inverse_mass[0, 0] * np.eye(3))
mass_average = 1 / inverse_mass[0, 0]

kT = sc.k * temperature / sc.e
mass_dos = (mass_long * mass_trans**2)**(1 / 3) * sc.m_e
energy = np.linspace(0, 1.5, 30001)         # eV
states = 6 * (2 * mass_dos * sc.e * energy * (1 + nonparabolicity * energy)
              )**1.5 / (3 * np.pi**2 * sc.hbar**3)


def thermal(values, mu):
    x = np.clip((energy - mu) / (2 * kT), -300, 300)
    return trapezoid(values / (4 * kT * np.cosh(x)**2), energy)


fermi = brentq(lambda mu: thermal(states, mu) - density, -0.1, 0.5)
mass_factor = density / thermal(
    states / (1 + 2 * nonparabolicity * energy), fermi)
eps_heavy = eps_inf - wp2 / mass_factor
fast = np.sqrt(2 * (fermi + 3 * kT) * sc.e / (mass_trans * sc.m_e))
nonlocal_ratio = fast / omega / decay
lattice_eps2 = lattice_alpha * n_sub / k0
lattice_absorbed = 1 - abs(reflect(eps + 1j * lattice_eps2))**2
field_inside = np.sqrt(2 * intensity / (sc.epsilon_0 * sc.c) * field_ratio2)
quiver = sc.e * field_inside / (mass * omega)
decay_loss = 1 / (n_loss.imag * k0)
assert abs(decay_loss / decay - 1) < 0.2 and absorbed > 0.1
assert nonlocal_ratio < 0.05 and lattice_absorbed < 0.01 * absorbed
assert quiver < 0.01 * fast

# ---------------- output -----------------------------------------------------
print(f"Carrier density: {density*1e-6:.2e} cm^-3")
print(f"Optical mass: {mass_ratio:.2f} electron masses")
print(f"Background permittivity: {eps_inf:.1f}")
print(f"Wavelength: {wavelength*1e9:.0f} nm")
print(f"Photon energy: {omega*to_ev:.4f} eV")
print(f"Bare plasma energy: {plasma*to_ev:.4f} eV")
print(f"Screened plasma energy: {screened*to_ev:.4f} eV")
print(f"(plasma/light frequency)^2: {wp2:.3f}")
print(f"Lossless permittivity: {eps:.3f}")
print(f"kappa: {kappa:.4f}")
print(f"Field decay length: {decay*1e9:.1f} nm")
print(f"Intensity decay constant: {2e-2/decay:.3e} cm^-1")
print(f"Lossless R: {abs(r)**2:.6f}, phase {np.degrees(np.angle(r)):.2f} deg")
print(f"Surface |E/E_incident|^2: {field_ratio2:.4f}")
print(f"Peak surface flux / incident mean: {peak_flux:.4f}")
print(f"Reflection delay: {delay/omega*1e15:.3f} fs")
print(f"Simulation, lossless: R {R_sim:.5f}, T {T_sim:.1e}")
print(f"Simulation probe depth: {depth/k0*1e9:.1f} nm")
print(f"Simulation mean flux / incident: {mean_sim:.1e}")
print(f"Peak flux there: sim {peak_sim:.4f}, formula {peak_expected:.4f}")
print(f"45 deg: R_s {R_s:.6f}, R_p {R_p:.6f}")
print(f"45 deg tangential flux/incident: s {side_s:.4f}, p {side_p:.4f}")
print(f"At {short*1e9:.0f} nm: photon {sc.h*sc.c/short/sc.e:.4f} eV")
print(f"At {short*1e9:.0f} nm: eps {eps_short:.3f}, R {R_short:.4f}")
print(f"Density for eps=0 at 1550 nm, fixed mass: {density_1550*1e-6:.2e} cm^-3")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs at {temperature:.0f} K")
print(f"Collision time: {1e15/gamma_rate:.2f} fs")
print(f"Collision rate / light frequency: {gamma:.4f}")
print(f"Lossy eps: {eps_loss.real:.3f} + {eps_loss.imag:.3f} i")
print(f"Lossy index: {n_loss.real:.4f} + {n_loss.imag:.4f} i")
print(f"Lossy field decay length: {decay_loss*1e9:.1f} nm")
print(f"Lossy R: {1-absorbed:.4f}, absorbed {absorbed:.4f}")
print(f"Simulation, lossy: absorbed {1-R_lossy-T_lossy:.4f}")
print(f"Weak-loss estimate of absorption: {gamma*delay:.4f}")
print(f"Thin film in vacuum: {thin*cell/k0*1e9:.1f} nm")
print(f"Its T: sim {T_thin:.5f}, formula {film_formula(thin*cell,1):.5f}")
print(f"Substrate index: {n_sub:.4f}")
print(f"Lossless 500 nm layer on substrate: T {film_T[500]:.5f}")
print(f"Lossless 1000 nm layer on substrate: T {film_T[1000]:.5f}")
print(f"Lossy 500 nm layer: R {R_film:.4f}, T {T_film:.4f}")
print(f"Lossy 500 nm layer: absorbed {1-R_film-T_film:.4f}")
print(f"Valley masses: {mass_long:.2f}, {mass_trans:.2f} electron masses")
print(f"Valley-averaged mass: {mass_average:.4f} electron masses")
print(f"Fermi level {fermi:.4f} eV, thermal energy {kT:.4f} eV")
print(f"Nonparabolicity: {nonparabolicity:.2f} per eV")
print(f"Mass factor {mass_factor:.4f}, lossless eps {eps_heavy:.3f}")
print(f"Fast-carrier speed: {fast:.2e} m/s")
print(f"Carrier travel (speed/omega) / decay length: {nonlocal_ratio:.4f}")
print(f"Lattice absorption coefficient: {lattice_alpha/100:.1f} cm^-1")
print(f"Absorbed fraction from lattice: {lattice_absorbed:.1e}")
print(f"Incident intensity: {intensity*1e-7:.1f} kW/cm2")
print(f"Peak field inside: {field_inside*1e-8:.2e} MV/cm")
print(f"Carrier quiver speed: {quiver:.1f} m/s")
print("ALL CHECKS PASSED")
```

It prints:

```
Carrier density: 1.00e+20 cm^-3
Optical mass: 0.26 electron masses
Background permittivity: 11.7
Wavelength: 10000 nm
Photon energy: 0.1240 eV
Bare plasma energy: 0.7282 eV
Screened plasma energy: 0.2129 eV
(plasma/light frequency)^2: 34.499
Lossless permittivity: -22.799
kappa: 4.7748
Field decay length: 333.3 nm
Intensity decay constant: 6.000e+04 cm^-1
Lossless R: 1.000000, phase -156.34 deg
Surface |E/E_incident|^2: 0.1681
Peak surface flux / incident mean: 0.8025
Reflection delay: 3.223 fs
Simulation, lossless: R 1.00000, T 4.0e-06
Simulation probe depth: 166.7 nm
Simulation mean flux / incident: 3.9e-06
Peak flux there: sim 0.2952, formula 0.2952
45 deg: R_s 1.000000, R_p 1.000000
45 deg tangential flux/incident: s 0.0594, p -0.1139
At 3000 nm: photon 0.4133 eV
At 3000 nm: eps 8.595, R 0.2414
Density for eps=0 at 1550 nm, fixed mass: 1.41e+21 cm^-3
Mobility: 80 cm2/Vs at 300 K
Collision time: 11.83 fs
Collision rate / light frequency: 0.4489
Lossy eps: -17.013 + 12.889 i
Lossy index: 1.4716 + 4.3793 i
Lossy field decay length: 363.4 nm
Lossy R: 0.7672, absorbed 0.2328
Simulation, lossy: absorbed 0.2328
Weak-loss estimate of absorption: 0.2726
Thin film in vacuum: 500.0 nm
Its T: sim 0.03428, formula 0.03429
Substrate index: 3.4205
Lossless 500 nm layer on substrate: T 0.07483
Lossless 1000 nm layer on substrate: T 0.00376
Lossy 500 nm layer: R 0.7339, T 0.0638
Lossy 500 nm layer: absorbed 0.2023
Valley masses: 0.92, 0.19 electron masses
Valley-averaged mass: 0.2583 electron masses
Fermi level 0.0611 eV, thermal energy 0.0259 eV
Nonparabolicity: 0.50 per eV
Mass factor 1.1008, lossless eps -19.641
Fast-carrier speed: 5.07e+05 m/s
Carrier travel (speed/omega) / decay length: 0.0081
Lattice absorption coefficient: 1.0 cm^-1
Absorbed fraction from lattice: 9.6e-06
Incident intensity: 1.0 kW/cm2
Peak field inside: 3.56e-04 MV/cm
Carrier quiver speed: 127.8 m/s
ALL CHECKS PASSED
```
